The Brews correction for doping profiles with slow interface traps

## Part 1. From charge balance to the corrected profile

### A case that can be solved by hand

Take a metal-oxide-semiconductor capacitor on p-type silicon with uniform acceptor density N. A positive gate voltage V has pushed the holes back to a depth w. The layer 0 < x < w then holds the acceptor charge −qN per unit volume, where q is the elementary charge and x is counted from the silicon surface. The potential drop across this layer is

ψ = qNw²/(2ε),

with ε the permittivity of silicon. Let the silicon surface also carry traps whose charge per unit area follows the slow gate bias as −C_it ψ, with C_it constant. The gate carries the opposite of all the charge below it, qNw + C_it ψ. This charge sets the voltage across an oxide of capacitance C_ox per unit area. Apart from a constant,

V = ψ + (qNw + C_it ψ)/C_ox.

The measuring signal is too fast for the traps. It moves the depletion edge and nothing else, so it sees the oxide in series with a silicon layer of thickness w:

1/C_HF = 1/C_ox + 1/C_s,  C_s = ε/w.

The usual profile formula takes the doping from the slope of 1/C_HF² against V:

N_raw = 2/[qε d(C_HF⁻²)/dV].

To see what it returns here, both V and C_HF are differentiated with respect to w. Since dψ/dw = qNw/ε = qN/C_s,

dV/dw = (qN/C_s)(1 + C_it/C_ox) + qN/C_ox
= qN (C_ox + C_it + C_s)/(C_s C_ox).

The capacitance gives d(1/C_HF)/dw = 1/ε, and 1/C_HF = (C_ox + C_s)/(C_ox C_s). Therefore

d(C_HF⁻²)/dV = (2/C_HF)(1/ε)/(dV/dw)
= [2/(qεN)] (C_ox + C_s)/(C_ox + C_s + C_it).

The usual formula then yields

N_raw = N [1 + C_it/(C_ox + C_s)].

The reported doping is too high. Part of each gate voltage step is spent on charging traps, so the depletion edge moves less than it would without them. The formula reads this slow motion as a dense acceptor population. The depth is still right, because C_HF contains no trap response.

The quantity C_it is not known beforehand, but a second capacitance measurement supplies it. The derivation below shows that the repair needs neither uniform doping nor constant C_it, nor any model of the traps.

### Conventions and assumptions

All capacitances and charges are per unit gate area. The surface potential ψ is the potential at the silicon surface relative to the neutral bulk, positive when the bands bend down. The charge in the silicon is Q_s, the charge in the interface traps is Q_it, and the gate charge is Q_G.

The structure is one-dimensional and uniform across the gate. Charge fixed in the oxide does not change during the measurement. Traps that do change their charge sit at the oxide-silicon boundary, x = 0. Gate leakage is negligible, and the bias stays in depletion, where electrons at the surface are few.

Two capacitances are recorded as functions of V. The first, C_HF, is the response to a small signal that the holes follow and the traps do not. The second is the slope of gate charge along the slow sweep itself:

C_LF = dQ_G/dV.

It can be found from the charging current divided by the ramp rate, or from the charge delivered in a small voltage step. The traps take part in it to whatever extent they respond to the sweep.

### What the slow sweep tells

The whole capacitor is neutral, so

Q_G = −(Q_s + Q_it).

By Gauss's law the field in a charge-free oxide is proportional to Q_G, and the voltage across the oxide is Q_G/C_ox. The gate voltage is the sum of this voltage, the drop in the silicon, and a constant that holds the work-function difference and the effect of fixed charge:

V = const + ψ + Q_G/C_ox.

Differentiating along the sweep gives 1 = dψ/dV + C_LF/C_ox, or

dψ/dV = 1 − C_LF/C_ox.  (1)

This is the share of a gate voltage step that reaches the silicon. Equation (1) makes no statement about how the traps are distributed in energy, or whether they have reached equilibrium. Their charge is contained in Q_G, and Q_G is what is measured.

### What the fast signal tells

During the measuring signal Q_it is frozen, so dQ_G = −dQ_s. Define the silicon capacitance by

C_s = −dQ_s/dψ.

The minus sign makes it positive, since a larger ψ uncovers more negative acceptor charge. The voltage change is dV = dψ + dQ_G/C_ox. Dividing by dQ_G = C_s dψ gives

1/C_HF = 1/C_s + 1/C_ox.  (2)

Multiplication of equation (2) by C_HF gives a relation that will be used repeatedly:

1 − C_HF/C_ox = C_HF/C_s.  (3)

### Depth and doping in the depletion approximation

Let the doping N(x) now vary with depth. In the depletion approximation the holes are absent for x < w, and the silicon is neutral beyond. The charge is

Q_s = −q ∫₀ʷ N(x) dx.

For the potential φ(x), Poisson's equation reads d²φ/dx² = qN/ε inside the layer, with φ and dφ/dx zero at x = w. Multiply by x and integrate from 0 to w. Integration by parts turns the left side into

[x dφ/dx]₀ʷ − ∫₀ʷ (dφ/dx) dx = 0 + φ(0) = ψ,

so that

ψ = (q/ε) ∫₀ʷ x N(x) dx.

The surface potential is thus fixed by the first moment of the charge. A trap at x = 0 has no moment and does not enter. When the edge advances by dw, the two integrals change by their integrands at w:

dQ_s = −qN(w) dw,  dψ = (q/ε) w N(w) dw.  (4)

Their ratio gives C_s = ε/w whatever the doping profile. With equation (2) the depth is

w = ε(1/C_HF − 1/C_ox).  (5)

The second relation in (4), divided by dV, is solved for the doping:

N(w) = [ε/(qw)] (dψ/dV)/(dw/dV).  (6)

### Assembling the result

The three quantities on the right of (6) are all measurable. Equation (1) supplies dψ/dV. Differentiating (5) at constant C_ox gives dw/dV = ε d(1/C_HF)/dV. Since d(C_HF⁻²) = 2C_HF⁻¹ d(C_HF⁻¹), this is

dw/dV = (εC_HF/2) d(C_HF⁻²)/dV.

The depth can be written as

w = (ε/C_HF)(1 − C_HF/C_ox).

In the product w dw/dV the factors C_HF cancel:

w dw/dV = (ε²/2)(1 − C_HF/C_ox) d(C_HF⁻²)/dV.

Insertion into (6) gives

N(w) = [(1 − C_LF/C_ox)/(1 − C_HF/C_ox)] · 2/[qε d(C_HF⁻²)/dV].  (7)

The bracket is the Brews correction factor, called F from here on. The remaining expression is N_raw. The numerator of F is the actual share of the voltage step that reaches the silicon. By equation (2) the denominator is the share that would reach it if the traps were frozen. Their ratio therefore removes the stretching of the voltage axis by the traps and leaves the ordinary series effect of the oxide, which N_raw already treats correctly.

For an n-type substrate the depletion charge is positive and ψ is negative. Then dψ = −(q/ε)wN dw, while equations (1), (2) and (5) are unchanged. The slope of C_HF⁻² is negative, and its magnitude goes into (7). If the instrument gives total capacitances for a gate of area A, the ratios in F are unaffected, but C_HF⁻² per unit area equals A² times its total counterpart. The second factor in (7) becomes 2/[qεA² d(C_HF⁻²)/dV], and w acquires a factor A.

### How large the correction is

Define the trap capacitance along the sweep by C_it = −dQ_it/dψ. It is positive when the traps take up electrons as the bands bend down. The total charge obeys dQ_G = (C_s + C_it) dψ, so the algebra that led to (2) now gives

C_LF = C_ox(C_s + C_it)/(C_ox + C_s + C_it),
1 − C_LF/C_ox = C_ox/(C_ox + C_s + C_it).

Setting C_it = 0 gives 1 − C_HF/C_ox = C_ox/(C_ox + C_s). Hence

F = (C_ox + C_s)/(C_ox + C_s + C_it),
N_raw/N − 1 = C_it/(C_ox + C_s).  (8)

This is the result of the opening case, now for any doping and any trap distribution within the stated assumptions. Without traps F = 1. For C_ox much larger than C_it the correction disappears, because the trap charge then causes little voltage drop in the oxide. For C_ox much smaller than C_s the factor tends to C_s/(C_s + C_it). At fixed doping, depth and trap capacitance, a stack with higher C_ox therefore needs a smaller correction.

### A form without the traps

The depletion approximation entered through (4). Much of the result survives without it. Suppose merely that Q_s is some function of ψ, so that C_s is too. From (2), at constant C_ox,

d(C_HF⁻²)/dV = (2/C_HF) [d(C_s⁻¹)/dψ] (dψ/dV)
= (C_s/C_HF) [d(C_s⁻²)/dψ] (1 − C_LF/C_ox).

The second line uses d(C_s⁻¹) = (C_s/2) d(C_s⁻²) and equation (1). By (3), C_s/C_HF is 1/(1 − C_HF/C_ox), so the prefactors combine into F. The right side of (7) is therefore

N_corr = F N_raw = 2/[qε d(C_s⁻²)/dψ].  (9)

No trap quantity is left. At the same C_s, a capacitor with traps and one without them give the same corrected profile, even if the edge of the hole distribution is not sharp. The correction removes the traps, and any error due to the depletion approximation remains.

### When the traps follow the signal too

If the signal is slow enough for the traps to follow completely, the instrument returns C_LF in place of C_HF. The factor F is then one, which looks like a trap-free device. The derivation of (9) still applies with C_s replaced by C_s + C_it, because the signal now moves both charges. The apparent depth and doping are

w_app = ε/(C_s + C_it),
N_app = 2/[qε d(C_s + C_it)⁻²/dψ].

For constant C_it, the derivative of (C_s + C_it)⁻² is −2(C_s + C_it)⁻³ dC_s/dψ, whereas that of C_s⁻² is −2C_s⁻³ dC_s/dψ. Comparison with (9) gives

N_app/N = (1 + C_it/C_s)³.  (10)

For example, a constant trap density of 3.0 × 10¹² cm⁻²eV⁻¹ gives C_it = 0.481 μF/cm². At a true depth of 75.0 nm, C_s = ε/w = 0.138 μF/cm². The apparent depth is 75.0/(1 + 3.48) = 16.7 nm, and the doping is too high by 4.48³ ≈ 90. A factor F near one is therefore evidence of few traps only if the signal is known to be fast enough.

## Part 2. A hafnium oxide stack and the limits of the method

### Symbols and results carried over

The gate voltage is V, the surface potential ψ, the silicon permittivity ε and the depletion depth w. Per unit area, C_ox is the insulator capacitance, C_HF the response with frozen traps, and C_LF the slope of gate charge along the slow sweep. C_s and C_it are the silicon and trap capacitances. Part 1 gave

dψ/dV = 1 − C_LF/C_ox,
w = ε(1/C_HF − 1/C_ox) = ε/C_s,
N_corr = F N_raw,  N_raw = 2/[qε d(C_HF⁻²)/dV],
F = (1 − C_LF/C_ox)/(1 − C_HF/C_ox) = (C_ox + C_s)/(C_ox + C_s + C_it).

It also showed that N_corr = 2/[qε d(C_s⁻²)/dψ], from which the traps have dropped out. The thermal voltage kT/q is written V_T.

### What a soft depletion edge changes

Holes do not end abruptly at w. Their density falls over a few Debye lengths, with the Debye length L_D = √(εV_T/(qN)). To see what w then means, let ρ(x) be the full charge density in the silicon, holes included. The moment argument of Part 1, extended into the neutral bulk, gives

ψ = −(1/ε) ∫₀^∞ x ρ dx,  Q_s = ∫₀^∞ ρ dx.

For a small change of bias,

C_s = −dQ_s/dψ = ε ∫dρ dx / ∫x dρ dx.

The measured depth ε/C_s is thus the mean position of the charge that the signal moves. The corrected doping has an equally direct meaning. Since d(C_s⁻²) = 2w dw/ε²,

N_corr = [ε/(qw)] dψ/dw = (C_s/q) dψ/dw = −(1/q) dQ_s/dw.

It is the number of holes removed per unit displacement of that mean position. With uniform doping, and with the surface nearly free of holes, the hole distribution moves inward without changing shape, because nothing in Poisson's equation then marks a particular depth. The ratio is then N. With graded doping the shape changes on the way, and an error remains.

### The stack and the synthetic data

The example is an insulator of 10 nm HfO₂ with relative permittivity 18 on 1 nm SiO₂ with relative permittivity 3.9, at 300 K. The two layers in series give

1/C_ox = t₁/ε₁ + t₂/ε₂,  C_ox = 1.0905 μF/cm².

An SiO₂ layer of 3.17 nm would have the same capacitance. The silicon has relative permittivity 11.7 and a boron density that rises with depth,

N(x) = 1.0 × 10¹⁷ cm⁻³ [1 − 0.4 exp(−x²/L²)],  L = 80 nm.

With energy E in eV above the valence band edge and a gap of 1.12 eV, the trap density is

D(E) = 3.0 × 10¹² cm⁻²eV⁻¹ [1 + 3((E − 0.56)/0.56)²].

Poisson's equation was solved with mobile holes by Newton iteration on a grid of 0.5 nm spacing. The trap charge followed from Fermi occupation of D(E), with the Fermi level at V_T ln(N_v/N_b) + ψ above the valence band edge at the surface. Here N_v = 2.7 × 10¹⁹ cm⁻³ is the effective density of states and N_b = 1.0 × 10¹⁷ cm⁻³ the bulk doping. Charge differences for a change of ±0.5 mV in ψ gave the two capacitances, with Q_it frozen for C_HF and free for C_LF. A cubic spline through points 5 mV apart in ψ gave the slope against V. The voltages below are ψ + Q_G/C_ox, where Q_G is the gate charge. The constant in V is left out, and the trap charge is counted from its value at ψ = 0.

ψ (V) | V (V) | C_HF | C_LF (μF/cm²) | F
0.30 | 0.603 | 0.1326 | 0.4274 | 0.692
0.35 | 0.684 | 0.1238 | 0.4072 | 0.707
0.40 | 0.763 | 0.1167 | 0.3963 | 0.713
0.45 | 0.841 | 0.1109 | 0.3952 | 0.710

The dopings at the resulting depths, in units of 10¹⁷ cm⁻³, are:

w (nm) | true | N_raw | N_corr
68.6 | 0.808 | 1.155 | 0.800
74.2 | 0.831 | 1.161 | 0.821
79.3 | 0.850 | 1.178 | 0.840
84.0 | 0.867 | 1.206 | 0.856

### One bias in full

At ψ = 0.40 V the slope of C_HF⁻² is 102.3 (μF/cm²)⁻² per volt, or 1.023 × 10¹⁴ (F/cm²)⁻² per volt. With ε = 1.036 × 10⁻¹² F/cm,

N_raw = 2/(1.602 × 10⁻¹⁹ × 1.036 × 10⁻¹² × 1.023 × 10¹⁴) cm⁻³
= 1.178 × 10¹⁷ cm⁻³.

The factor and the corrected doping are

F = (1 − 0.3963/1.0905)/(1 − 0.1167/1.0905) = 0.6366/0.8930 = 0.713,
N_corr = 0.713 × 1.178 × 10¹⁷ cm⁻³ = 8.40 × 10¹⁶ cm⁻³ = 8.40 × 10²² m⁻³.

The depth is

w = 1.036 × 10⁻¹² × (1/0.11669 − 1/1.0905) × 10⁶ cm
= 7.93 × 10⁻⁶ cm = 79.3 nm.

The uncorrected doping is 38.5 % above the true value, the corrected one 1.3 % below it. The trap formula accounts for the difference between the two. With C_s = 0.131 and C_it = 0.492 μF/cm², C_it/(C_ox + C_s) is 40.3 %, which is the excess of N_raw over N_corr.

The remaining 1.3 % does not come from the traps. The same silicon without traps gave the same corrected profile within 3 parts in 10⁷. A depletion model with the same doping and a sharp edge returned the true doping within 4 parts in 10⁸. The deviation therefore belongs to the soft edge in graded material. Here L_D is 14 nm, not very small against the grading length of 80 nm.

### How fast the signal must be

Let f be the electron occupation of a trap that exchanges holes with the valence band. It loses electrons at the rate cpf and gains them at the rate e(1 − f), where p is the hole density at the surface, c the capture coefficient and e the emission rate. In equilibrium f = f₀ and e(1 − f₀) = cpf₀, hence e + cp = cp/(1 − f₀). A signal δψ of angular frequency ω changes p by −p δψ/V_T. The linearised rate equation is

iω δf = −[cp/(1 − f₀)] δf + cpf₀ δψ/V_T.

With τ = 1/(cp) its solution is

δf = f₀(1 − f₀)(δψ/V_T)/[1 + iωτ(1 − f₀)].

For a trap density that is constant over the energies that respond, sum over energy with g = 1 − f₀ as variable. Since dg = f₀(1 − f₀) dE/V_T, with E in eV, the trap capacitance at frequency ω is

C_it ∫₀¹ dg/(1 + iωτg) = C_it ln(1 + iωτ)/(iωτ).

Its real part, C_it arctan(ωτ)/(ωτ), adds to C_s. At large ωτ it falls as 1/τ, in proportion to exp(−ψ/V_T). The integral for the real part is then dominated by g near 1/(ωτ). These traps lie V_T ln(ωτ) below the Fermi level, where the emission rate e = cN_v exp(−E/V_T) equals ω. If D(E) is not constant, its value at that energy, not at the Fermi level, sets the residual response. The profile depends on the slope of the capacitance, so this small but steep addition matters more than its size suggests.

For an assumed capture cross-section of 10⁻¹⁶ cm² and a thermal speed of 10⁷ cm/s, c is 10⁻⁹ cm³/s. With p = N_b exp(−ψ/V_T), the effect of a 1 MHz signal on the corrected doping, relative to frozen traps, is:

ψ (V) | τ (s) | change in N_corr
0.25 | 1.6 × 10⁻⁴ | −12.8 %
0.30 | 1.1 × 10⁻³ | −3.0 %
0.40 | 5.2 × 10⁻² | −0.11 %

These figures come from δf summed over the actual D(E) and from the complex capacitance of the whole stack, whose real part was put through the profile formula. The traps that respond lie near 0.22 eV, where D is 2.1 times its midgap value. The closed formula with C_it taken at the Fermi level gives only −8.7 %, −1.7 % and −0.05 %. For these parameters the shallow end of the profile is therefore limited by the traps near ψ = 0.3 V. A larger cross-section shortens τ and moves this limit deeper.

### Why both curves need the same sweep

The traps may lag behind the bias. With a ramp of 20 mV/s on the gate, the surface potential advances during one time τ by τ dψ/dt, which is 0.7 mV at ψ = 0.40 V and 4.6 mV at 0.45 V. This counts hole exchange alone. At 0.45 V the surface holds more electrons than holes in equilibrium, but they amount to only about 10⁴ cm⁻², while the traps take up about 4 × 10¹⁰ cm⁻² per second. Electron capture shortens the lag only if generation in the depletion layer resupplies the electrons at that rate, which needs a generation lifetime of about 1 μs or less. Such a lag is harmless in itself, because dψ/dV = 1 − C_LF/C_ox holds for any trap charge that the sweep produces.

It does harm if C_HF and C_LF come from sweeps with different trap histories. As an extreme case, half of the trap charge was made to follow the bias. With both capacitances from that sweep, the corrected profile was unchanged within 0.05 %. With C_LF taken at the same gate voltage from the sweep in which all traps follow, the doping at ψ = 0.40 V came out 17.5 % below the same-sweep result. The lag of the traps of the example does much less. With hole exchange alone at 20 mV/s, C_HF from an upward sweep combined with C_LF from a downward one, started in equilibrium at ψ = 0.52 V, lowers the doping by 0.7 % at 0.40 V and by 5.6 % at 0.45 V. The two curves should therefore share sweep direction, rate, starting bias and waiting time, and are best recorded together.

### Errors in the measured quantities

An error in C_ox enters mainly through F, and slightly through w. At fixed C_HF and C_LF,

d ln F/d ln C_ox = C_LF/(C_ox − C_LF) − C_HF/(C_ox − C_HF)
= (C_s + C_it)/C_ox − C_s/C_ox = C_it/C_ox.

At the worked bias this is 0.45, so C_ox taken 1 % too high raises the doping by 0.45 %. It also moves the depth inward by 0.09 nm, so that at a fixed depth the rise is 0.41 %. An error in C_LF gives d ln F = −dC_LF/(C_ox − C_LF). A reading of C_LF that is 1 % too high lowers the doping by 0.57 %.

A leakage current density J adds J/r to C_LF, where r is the ramp rate. It changes the doping by 1 % when

J = 0.01 (C_ox − C_LF) r = 0.01 × 0.694 × 10⁻⁶ × 0.020 A/cm²
= 1.4 × 10⁻¹⁰ A/cm².

Direct tunnelling through the HfO₂ can be estimated roughly as qN_v v exp(−2κt), with κ = √(2mB)/ħ, a thickness t of 10 nm, a barrier B of 1.5 eV, a mass m of 0.15 electron masses and a carrier speed v of 10⁷ cm/s. This estimate gives 3 × 10⁻¹⁴ A/cm². It is very sensitive to the assumed values: a mass of 0.10 raises it to 2.5 × 10⁻¹⁰ A/cm², while the SiO₂ layer, left out here, lowers it by roughly a factor of 10⁵. It leaves out conduction through defects, so the leakage should be measured at constant bias.

Differentiation magnifies noise. At the worked bias C_HF⁻² is 73.4 (μF/cm²)⁻² and changes by 5.1 over 50 mV. Independent errors of 0.1 % in C_HF at two points that far apart give an error of √2 × 0.002 × 73.4 = 0.21 in the difference, or 4 % in the doping.

### Traps inside the insulator

Let a slowly changing charge Q_ot sit in the SiO₂ at distance z from the silicon. Between this sheet and the silicon the field is set by Q_G + Q_ot instead of Q_G, which adds Q_ot z/ε_i to the insulator voltage, with ε_i the permittivity of SiO₂. With C_ot = −dQ_ot/dψ, differentiation of V along the sweep gives

dψ/dV = (1 − C_LF/C_ox)/(1 − C_ot z/ε_i).

The corrected doping is then too low by the fraction C_ot z/ε_i. Suppose, for example, that the entire 0.492 μF/cm² sits at the SiO₂/HfO₂ boundary. The 1 nm SiO₂ layer has 3.45 μF/cm², so the doping is 14 % too low.

### The example beside real stacks

The permittivities and the thin SiO₂ layer are roughly typical of HfO₂ on silicon. The 10 nm of HfO₂ suits a test capacitor and is several times thicker than in a logic transistor. The trap density is that of a poorly passivated interface. Good annealing can bring it to roughly 10¹¹ cm⁻²eV⁻¹, where C_it is 0.016 μF/cm² and the correction at the worked bias is 1.3 %, comparable with the error of the soft edge. Real HfO₂ stacks break the assumption that all slow charge sits at the silicon surface, and the 14 % above shows the size of the error when that charge sits at the SiO₂/HfO₂ boundary. The same charge inside the HfO₂ would lie farther from the silicon and do more harm. The charge of surface electrons is negligible here: at ψ = 0.45 V their density is 4 × 10⁻⁷ of the bulk doping. The field in the SiO₂ at that bias is 1.2 MV/cm without fixed charge if the traps are neutral at ψ = 0, and about 0.3 MV/cm if they are neutral with the Fermi level at midgap. All boron was taken as ionised, whereas roughly 7 % of it is neutral in the undepleted bulk. Including this, with an acceptor level 45 meV above the band edge and a degeneracy of 4, changes the deviation of the corrected doping at the worked bias only from −1.26 % to −1.21 %.

### Order of evaluation

1. Determine C_ox and the gate area independently of the depletion data. The capacitance read in accumulation is not C_ox, because the hole layer adds in series. For the stack of the example, with Fermi-Dirac statistics and no quantisation, the reading is 9 % low at a field of 2 MV/cm in the SiO₂ and 6 % low at 6 MV/cm. Used as C_ox, it would lower the doping at the worked bias by 5 % and 3 %.
2. Record C_HF and C_LF along the same sweep, and subtract leakage from the charging current.
3. Repeat C_HF at a higher frequency. After correction for series resistance, keep the bias range in which N_corr does not change. Agreement of C_HF alone is not enough: in the example at ψ = 0.30 V, C_HF differs by 0.12 % between 1 and 10 MHz, and N_corr by 2.6 %.
4. Compute w, the slope of C_HF⁻² and F at each bias, then N_corr.
5. Discard points near the onset of inversion, and points so near flat band that holes remain at the surface. In the example, with frozen traps, N_corr is too high by 18 % at ψ = 0.10 V (w = 36 nm) and by 4 % at 0.15 V (47 nm); for uniform doping the errors are 12 % and 2.7 %. This error does not depend on frequency, so step 3 does not reveal it. Treat structure finer than a few Debye lengths as unresolved.
